# Why methylene bridges can stiffen a silica-type network

## Result

Replace both bridging oxygens of SiO$_2$ by CH$_2$, and the number of mechanical constraints per backbone formula unit rises from nine to eleven, against nine degrees of freedom. The two extra constraints are the Si–C–Si angles, which carbon holds firmly and oxygen holds weakly. At fixed geometry and with the other force constants fixed, a stiffer bridge angle cannot lower the elastic energy of any strain.

The full chemical exchange is less certain, because it also brings softer and longer bonds. In the model networks below, Young's modulus rises from 32 to 37 GPa, but this does not settle the size or even the sign of the change in a real material. The figure rests on assuming equal bend constants for O–Si–O and C–Si–C, and on leaving the repulsion between crowded carbons out of the elastic response. Within this model the gain vanishes if the C–Si–C constant alone is a tenth to a sixth smaller, depending on the random start and on how the cell is relaxed, and turns into a clear loss if it is halved.

## Counting the constraints

The backbone unit SiX$_2$ contains one silicon and two bridges X, hence $3\times3=9$ degrees of freedom. An atom with $r$ neighbours shares each bond with a neighbour, so it owns $r/2$ bond-length constraints. Its $r$ bond directions need $2r$ numbers, of which three describe a rotation of the whole group, so $2r-3$ independent angles remain. This holds for two bonds that are not collinear, and for three or more that do not all lie in one plane.

- Silicon, $r=4$: $2+5=7$ constraints.
- A bridge, $r=2$: one length and one angle.

If every angle is held, the total is

$$7+2(1+1)=11 .$$

If the two bridge angles are free, it is $11-2=9$, equal to the number of freedoms. Such a network is called isostatic. Nine is an idealisation for silica, whose bridge angle is weak but not free.

The hydrogens of CH$_2$ do not alter the balance. Each brings three coordinates, and these are fixed by one bond length and two angles. Counting all atoms confirms this: each carbon now has $r=4$ and seven constraints, and each hydrogen owns half a bond, so

$$7+2\times7+4\times\tfrac12=23,\qquad 3(1+2+4)=21 .$$

The excess is again two.

## From the count to elastic stiffness

Take a periodic cell with atomic displacements $u$ and a uniform strain $\varepsilon$ (six components). To first order, the changes of the constrained lengths and angles are

$$e=Ju+A\varepsilon .$$

The matrix $J$ describes the effect of moving atoms, and $A$ that of straining the cell. With force constants on the diagonal of $K$ and an unstressed reference state, the energy is $U=\tfrac12e^TKe$. The atoms relax until $\partial U/\partial u=0$:

$$J^TK(Ju+A\varepsilon)=0\;\Rightarrow\; u=-(J^TKJ)^+J^TKA\varepsilon ,$$

where $+$ denotes the pseudo-inverse, needed because translations cost nothing. The same condition says $e^TKJ=0$, so the term $Ju$ drops out of one factor of the energy, leaving $U=\tfrac12\varepsilon^TA^TKe$. Inserting $u$ and setting $U=\tfrac12V\varepsilon^TC\varepsilon$, with $V$ the cell volume, gives

$$C=\frac1V\left[A^TKA-A^TKJ(J^TKJ)^+J^TKA\right].$$

**Why nine is too few.** A strain is free if some $u$ cancels every change, $Ju=-A\varepsilon$. This is possible if and only if $s^TA\varepsilon=0$ for every vector $s$ with $J^Ts=0$. Such a vector is a self-stress: a set of bond tensions and angle moments whose forces balance on every atom. Each independent self-stress therefore adds at most one condition on a free strain.

Let $N_d$ be the number of freedoms, $N_c$ the number of constraints, $N_0$ the number of zero-energy displacements and $N_s$ the number of self-stresses. Since $N_0=N_d-\mathrm{rank}\,J$ and $N_s=N_c-\mathrm{rank}\,J$,

$$N_0-N_s=N_d-N_c .$$

At nine constraints the right side is zero. The six model networks described below have just the three translations as zero modes. For them $N_s=3$, and at least $6-3=3$ independent strains are free. (Silicon has six angles, five of them independent. The sixth adds a self-stress within one tetrahedron. A uniform strain of that tetrahedron can be undone by moving its own five atoms, so this self-stress imposes no further condition.)

At eleven constraints and $N$ formula units, $N_s=2N+N_0$, which is at least $2N+3$. There are then enough self-stresses to resist all six strains, although the count alone does not prove that they do. In six disordered networks of 32 silicon atoms, three built as SiO$_2$ and three as Si(CH$_2$)$_2$, three strains cost energy with free bridge angles and all six did with held angles.

**Why a stiffer angle cannot soften.** Raising any force constant raises $U$, or leaves it unchanged, for every choice of $u$. The minimum over $u$ therefore cannot fall.

**The weak-angle limit.** For a free strain, the displacement $u_0$ that cancels all nine constraint changes still alters the bridge angles, by amounts $\delta\theta$ proportional to the strain. A small bridge constant $k_X$ then gives an energy $\tfrac12k_X\sum\delta\theta^2$. A further displacement $w$ gains energy of order $k_Xw$ and costs energy of order $w^2$, so $w\sim k_X$ and the correction is of order $k_X^2$. For small enough $k_X$ the soft moduli are thus proportional to it. This is a limiting law, not a rule for scaling between the actual oxygen and carbon values. In one silica network, doubling $k_X$ from $10^{-6}$ to $2\times10^{-6}$ eV/rad$^2$ multiplied the softest modulus by 1.997.

## How firmly each atom holds its angle

The force constants come from H$_3$Si–O–SiH$_3$ and H$_3$Si–CH$_2$–SiH$_3$ at the frozen-core MP2/6-31G* level. This leaves out higher correlation, a larger basis and the surrounding network.

| Bridge | Bond (Å) | Stretch (eV/Å$^2$) | Bridge bend (eV/rad$^2$) |
|---|---:|---:|---:|
| O | 1.66 | 33.7 | 0.49 |
| CH$_2$ | 1.89 | 19.7 | 4.05 |

The bends are curvatures around 145° for oxygen and 114° for carbon, taken over steps of 12°. The stretch constants come from lengthening both bonds together, so they include the coupling between the two. Carbon's bridge bend constant is about eight times oxygen's (8.3 at this level; a triple-zeta basis on silicon and oxygen moves the oxygen constant from 0.49 to 0.51 eV/rad$^2$, so the second digit of the ratio is not fixed). Letting the H–C–H angle follow the motion lowers it only from 4.20 to 4.05 eV/rad$^2$.

For an isolated harmonic bend, $\tfrac12k_X\langle\delta\theta^2\rangle=\tfrac12k_BT$, so

$$\delta\theta_{\rm rms}=\sqrt{k_BT/k_X}.$$

At 300 K this gives $\sqrt{0.0259/0.49}=0.23$ rad, or 13°, for oxygen and 4.6° for CH$_2$. At 673 K the formula gives 20° and 6.9°. The oxygen value is then only a rough guide: a spread of 20° reaches towards 180°, only 35° from the reference value, where the angle is bounded and the energy is no longer harmonic. Carbon's angle nevertheless remains the better constraint at that temperature.

## How large the effect is

The model networks have the connectivity of cristobalite and no pores or chain ends. One round bend constant, 3.0 eV/rad$^2$, serves for both O–Si–O and C–Si–C. Young's modulus is computed from the mean of the uniform-strain and uniform-stress averages of $C$, and then averaged over three random starts.

| Network | $E$ (GPa) |
|---|---:|
| SiO$_2$ | 32.4 |
| Same geometry, Si–C stretch constant | 31.2 |
| Same geometry, CH$_2$ bridge bend as well | 55.9 |
| Si(CH$_2$)$_2$ in its own geometry | 36.6 |
| Si(CH$_2$)$_2$ with oxygen-like bridge bend | 14.7 |

The standard deviation over starts is at most 0.8 GPa, but three starts are too few to fix even the scatter between starts, and other starts can differ by more. The cells are small and anisotropic, and only their edge lengths were relaxed, not their angles. Differences of about a tenth between the two kinds of network should therefore not be trusted: with the cell angles relaxed as well, a further start gives 33 GPa for silica and 36 GPa for the carbon network, a gain of 7% instead of 13%. The exchange splits into three factors, in this order of changes:

$$\frac{31.2}{32.4}\times\frac{55.9}{31.2}\times\frac{36.6}{55.9}=0.96\times1.79\times0.65=1.13 .$$

The stretch constant falls by 42%, yet the modulus loses only 4%: these networks deform mainly by bending. The bridge angle then adds 79%, and the new geometry takes away 35%.

Part of this last loss follows from bond length. If the shape is kept and all lengths grow by a factor $\lambda$, a given strain produces the same angle changes but length changes $\lambda$ times larger. The bending energy is unchanged and the stretching energy grows as $\lambda^2$, while the volume grows as $\lambda^3$. The effective constants per volume scale as $\lambda^{-3}$ for bends and $\lambda^{-1}$ for stretches. With $\lambda=1.888/1.661=1.137$, these factors are 0.68 and 0.88, and since the modulus cannot fall when a constant rises, its own factor lies between them. Stretching carries only about a sixth of the energy at this stage, so pure scaling gives about 0.71. The observed 0.65 lies below even the lower end, because the shape is not kept. The mean bridge angle closes from 145.6° to 118.5°, and the densities, 2.07 and 1.84 g/cm$^3$, show that the volume per formula unit grows by only about 5%, not by the 47% of $\lambda^3$. Compared with the scaled silica network, the carbon network is thus packed more densely, which raises its modulus, and it stores about a third less energy per formula unit at a given strain, which lowers it. These two effects largely cancel.

The last row of the table isolates the effect of the bridge angle within the model. In the carbon network, with everything else fixed, replacing carbon's bridge bend by oxygen's reduces the modulus from 36.6 to 14.7 GPa, a factor of 2.5.

The sign of the net result is fragile. Halving the C–Si–C bend constant to 1.5 eV/rad$^2$ gives 22.9 GPa, which is 29% below the silica network with its own bend left at 3.0. Break-even lies near 2.5 eV/rad$^2$ for the moduli in the table, and near 2.7 eV/rad$^2$ for the further start with the cell angles relaxed as well. The O–Si–O constant matters in the same way: a larger value stiffens the silica network and reduces the gain. A reliable prediction for a given material needs both constants computed, not assumed.

As a check on the linear formula, one carbon network was sheared by $\pm5\times10^{-4}$ and fully relaxed. Both routes gave a shear modulus of 17.7 GPa.

## Beside real films

Dense silica glass has a Young's modulus of roughly 70 GPa, about twice the model value. The model omits electrostatic and van der Waals forces and uses a round O–Si–O bend constant, so its ratios deserve more attention than its absolute values, and even they depend on the assumed bends. The carbon network, at 1.84 g/cm$^3$, is also crowded: carbons that share no silicon come as close as 2.86 Å. A short-range repulsion was used to build it but is absent from its elastic response, which treats the built geometry as unstressed. This omission matters: keeping the same repulsion in the response, together with the stresses it leaves in bonds and angles, raises the modulus of a carbon network from about 36 to about 50 GPa, while a silica network without such contacts is unchanged. That repulsion is only a rough building aid, however, so neither version predicts the modulus of a real material.

Porous organosilicate films typically lie far lower, at roughly 5 to 15 GPa. They break the assumption of a fully connected, pore-free solid. For an isotropic porous film with pore fraction $p$, the modulus is at most $(1-p)E$. At 25% porosity the bounds are 24 GPa for the silica network and 27 GPa for the carbon one; actual values can be much lower. With these model moduli, a carbon network whose pore fraction exceeds $1-32.4/36.6$, about 11%, must be softer than the *dense* silica network.

## What to do about it

**Offset terminal methyl groups.** Let a fraction $m$ of the silicon atoms carry one CH$_3$ in place of a bridge, and let a fraction $f$ of the bridges be CH$_2$. A methyl group hangs from the backbone and carries no load through it, so it is left out. Per silicon there are $(4-m)/2$ bridges, $4-m$ bonds and $5-2m$ independent angles at silicon. The excess of constraints over freedoms is

$$(4-m)+(5-2m)+f\,\frac{4-m}{2}-3\left(1+\frac{4-m}{2}\right)=f\,\frac{4-m}{2}-\frac{3m}{2}.$$

It vanishes at

$$f=\frac{3m}{4-m}.$$

With a methyl on half the silicon atoms, 43% of the bridges must be CH$_2$ merely to return to the isostatic point. With one on every silicon, all of them must be. Carbon content alone is therefore a poor guide: carbon in a bridge adds a constraint, whereas carbon in a terminal group removes a connection.

**Keep the bridge short.** For bridges of $q$ carbons with free torsions, each carbon adds one angle and each bridge has $q+1$ bonds. Per silicon, the constraints are $5+2(q+1)+2q=7+4q$ and the freedoms $3+6q$, an excess of $4-2q$. Methylene gives $+2$, ethylene 0, and three carbons $-2$.

These two rules are average counts. They assume that bonds and all angles except those at bridging oxygens are held, that oxygen angles and torsions are free, and that constraints are spread evenly, and they locate the rigidity threshold without predicting a modulus. To see the effect of the bridge in measurements, compare films of equal porosity and equal content of all terminal groups, hydroxyl and hydrogen as well as methyl. Otherwise lost connections can hide the gain from the carbon angle. The remaining computed values are in the numerical output below.

## Values computed for the example and the checks

```
constraints per unit, bridge angles free: 9
constraints per unit, bridge angles held: 11
all-atom Si(CH2)2: 23 constraints, 21 freedoms
Molecules, frozen-core MP2/6-31G*:
 O: rest bond 1.661 A, stretch 33.7 eV/A^2
 O: bridge bend 0.49 eV/rad^2 (rigid H-C-H or none: 0.49)
 O: thermal angle spread 13.2 deg at 300 K, 19.8 deg at 673 K
 CH2: rest bond 1.888 A, stretch 19.7 eV/A^2
 CH2: bridge bend 4.05 eV/rad^2 (rigid H-C-H or none: 4.20)
 CH2: thermal angle spread 4.6 deg at 300 K, 6.9 deg at 673 K
bridge bend ratio CH2/O: 8.3
chosen X-Si-X bend: 3.0 eV/rad^2
cell: 32 Si, 64 bridges, 3 random starts
 SiO2: density 2.07 g/cm3, closest non-bonded X-X 3.16 A
 SiO2: Si-X-Si angle 145.6 +- 3.2 deg, X-Si-X spread 0.6 deg
 Si(CH2)2: density 1.84 g/cm3, closest non-bonded X-X 2.86 A
 Si(CH2)2: Si-X-Si angle 118.5 +- 2.1 deg, X-Si-X spread 3.5 deg
Six networks, SiO2 first:
 zero modes with free bridge angles: [3, 3, 3, 3, 3, 3]
 strains (of 6) that cost energy, angles free: [3, 3, 3, 3, 3, 3]
 strains (of 6) that cost energy, angles held: [6, 6, 6, 6, 6, 6]
softest modulus ratio on doubling a tiny bridge bend: 1.997
shear modulus C66, linear 17.748 GPa, strained cell 17.748 GPa
Young's modulus, mean and standard deviation over starts:
 SiO2 network: 32.4 +- 0.2 GPa
 same, Si-C stretch constant: 31.2 +- 0.2 GPa
 same, also CH2 bridge bend: 55.9 +- 0.8 GPa
 Si(CH2)2 network, own geometry: 36.6 +- 0.2 GPa
 Si(CH2)2, O-like bridge bend: 14.7 +- 0.8 GPa
 Si(CH2)2, C-Si-C bend halved: 22.9 +- 0.2 GPa
ratio Si(CH2)2 / SiO2: 1.13
ratio Si(CH2)2 / same with O-like bend: 2.49
upper bound at 25% porosity: SiO2 24.3 GPa, Si(CH2)2 27.5 GPa
```
